# A finely sliced graded surface and its spurious X-ray reflectivity peak: test program

```python
"""
Result under test: a smooth graded surface cut into uniform slices of width w
shows a spurious X-ray reflectivity peak near q = Q = 2 pi / w, where the
staircase reflects like a perfectly sharp surface.

Symbols (lengths in nm, wavevectors in 1/nm):
  q      wavevector transfer, 4 pi sin(theta) / wavelength
  qc     critical wavevector transfer, qc^2 = 16 pi r_e n_e
  s(z)   relative electron density, 0 in vacuum and 1 deep in the solid
  sigma  width of the error-function profile s(z)
  R      specular reflectivity; R_sharp is that of one abrupt step
The staircase is solved by the layer recursion with all multiple reflections;
the smooth profile is solved by integrating the wave equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ndtr, expit

# ---- inputs: rough typical values for an etched silica surface, Cu K-alpha
mass_density = 2.2        # g/cm3
molar_mass = 60.08        # g/mol, SiO2
electrons = 30            # per SiO2 unit
wavelength = 0.154        # nm
sigma = 2.0               # nm
w = 1.0                   # nm
half_range = 16.0         # nm, eight sigma on each side
attenuation = 75.0        # 1/cm, rough
dispersion = 0.4          # electrons per SiO2 unit, rough
divergence_deg = 0.02     # full angular width, rough
floor_R = 1e-8            # rough detection floor relative to incident beam

r_e = const.physical_constants["classical electron radius"][0] * 1e9
n_e = mass_density / molar_mass * const.N_A * electrons * 1e-21  # 1/nm3
qc2 = 16 * np.pi * r_e * n_e
qc = np.sqrt(qc2)
k0 = 2 * np.pi / wavelength
Q = 2 * np.pi / w


def profile(z):
    return ndtr(z / sigma)


def recursion_R(q, bounds, dens, contrast=qc2 / 4, p_pol=False):
    """Reflectivity of a stack; dens has one entry more than bounds."""
    q = np.asarray(q, dtype=float)
    kz = [np.sqrt(q**2 / 4 - contrast * d + 0j) for d in dens]
    if p_pol:
        adm = [k / (1 - contrast * d / k0**2) for k, d in zip(kz, dens)]
    else:
        adm = kz
    r = np.zeros_like(kz[0])
    for j in range(len(bounds) - 1, -1, -1):
        step = (adm[j] - adm[j + 1]) / (adm[j] + adm[j + 1])
        if j < len(bounds) - 1:
            r = r * np.exp(2j * kz[j + 1] * (bounds[j + 1] - bounds[j]))
        r = (step + r) / (1 + step * r)
    return np.abs(r)**2


def stairs(width, shape=profile, offset=0.0):
    n = int(np.ceil(half_range / width))
    b = np.arange(-n, n + 1) * width + offset
    mid = (b[1:] + b[:-1]) / 2
    return b, np.concatenate([[0.0], shape(mid), [1.0]])


def R_sharp(q):
    return recursion_R(q, np.array([0.0]), np.array([0.0, 1.0]))


def smooth_R(q):
    """Integrate the wave equation from deep in the solid to the vacuum."""
    k_in = np.sqrt(q**2 / 4 - qc2 / 4 + 0j)
    k_out = q / 2

    def rhs(z, y):
        return [y[1], -(q**2 / 4 - qc2 / 4 * profile(z)) * y[0]]

    sol = solve_ivp(rhs, (half_range, -half_range), [1 + 0j, 1j * k_in],
                    method="DOP853", rtol=1e-12, atol=1e-14)
    psi, dpsi = sol.y[:, -1]
    back = psi - dpsi / (1j * k_out)
    forward = psi + dpsi / (1j * k_out)
    return abs(back / forward)**2


# ---- Test: explicit sum over steps against the sum over shifted copies
sig_t, w_t, z0_t = 0.6, 1.0, 0.3
zj = z0_t + w_t * np.arange(-20, 21)
heights = ndtr((zj + w_t / 2) / sig_t) - ndtr((zj - w_t / 2) / sig_t)
m = np.arange(-8, 9)
for q in (0.7, 3.0, 5.5, 7.0):
    direct = np.sum(heights * np.exp(1j * q * zj))
    shifted = q - 2 * np.pi * m / w_t
    copies = np.sum(np.exp(2j * np.pi * m * z0_t / w_t)
                    * np.sinc(shifted * w_t / (2 * np.pi))
                    * np.exp(-(shifted * sig_t)**2 / 2))
    assert abs(direct - copies) < 1e-11

# ---- Test: sharp-surface height at Q, for several slicings and profiles
b1, d1 = stairs(w)
R_Q = float(recursion_R(Q, b1, d1))
ratio_Q = R_Q / float(R_sharp(Q))
assert abs(ratio_Q - 1) < 5e-3
assert abs(R_Q / (qc * w / (4 * np.pi))**4 - 1) < 1e-2

ratio_shift = float(recursion_R(Q, *stairs(w, offset=0.37)) / R_sharp(Q))
ratio_logistic = float(recursion_R(Q, *stairs(w, shape=expit)) / R_sharp(Q))
area = b1 * ndtr(b1 / sigma) + sigma * np.exp(
    -(b1 / sigma)**2 / 2) / np.sqrt(2 * np.pi)
d_mean = np.concatenate([[0.0], np.diff(area) / w, [1.0]])
ratio_mean = float(recursion_R(Q, b1, d_mean) / R_sharp(Q))
ratio_second = float(recursion_R(2 * Q, b1, d1) / R_sharp(2 * Q))
for value in (ratio_shift, ratio_logistic, ratio_mean, ratio_second):
    assert abs(value - 1) < 5e-3

# ---- Test: the smooth profile has no such peak
R_true_Q = smooth_R(Q)
assert R_true_Q < 1e-16

# ---- Test: position and width of the spurious peak
best = minimize_scalar(lambda q: -np.log(float(recursion_R(q, b1, d1))),
                       bounds=(5.5, 6.8), method="bounded",
                       options={"xatol": 1e-7})
q_peak = best.x
R_peak = float(recursion_R(q_peak, b1, d1))
S2 = sigma**2 + w**2 / 12
q_no_refraction = (Q + np.sqrt(Q**2 - 8 / S2)) / 2
q_formula = q_no_refraction + qc2 / (4 * Q)
assert abs(q_peak - q_formula) < 6e-4
assert R_peak > 10 * float(recursion_R(5.0, b1, d1))
assert R_peak > 10 * float(recursion_R(7.5, b1, d1))


def half_level(q):
    return float(recursion_R(q, b1, d1) / R_sharp(q)) - 0.5


fwhm = brentq(half_level, Q, Q + 1) - brentq(half_level, Q - 1, Q)
fwhm_formula = 2 * np.sqrt(np.log(2) / S2)
assert abs(fwhm / fwhm_formula - 1) < 1e-2

# ---- Test: halving the slices moves the peak and lowers it 16 times
b2, d2 = stairs(w / 2)
R_half = float(recursion_R(2 * Q, b2, d2))
assert abs(R_Q / R_half / 16 - 1) < 1e-2
assert float(recursion_R(Q, b2, d2)) < 1e-16

# ---- Test: convergence at fixed q and the smooth damping error
R_true_1 = smooth_R(1.0)
fine_error = float(recursion_R(1.0, *stairs(0.1))) / R_true_1 - 1
assert abs(fine_error) < 2e-3
damping = float(recursion_R(1.0, b1, d1)) / R_true_1
damping_formula = np.sinc(w / (2 * np.pi))**2
# refraction changes this factor by under 1.5 percent
assert abs(damping / damping_formula - 1) < 1.5e-2

# ---- Test: alternating widths, same mean width but doubled period
a = 0.7 * w
cells = np.arange(-8, 9) * 2 * w
b_alt = np.sort(np.concatenate([cells, cells + a]))
d_alt = np.concatenate([[0.0], profile((b_alt[1:] + b_alt[:-1]) / 2), [1.0]])
alt = {}
for q in (Q / 2, Q):
    alt[q] = float(recursion_R(q, b_alt, d_alt) / R_sharp(q))
    assert abs(alt[q] / np.cos(q * a / 2)**2 - 1) < 2e-2
uniform_half = float(recursion_R(Q / 2, b1, d1) / R_sharp(Q / 2))
assert uniform_half < 1e-6

# ---- Test: slice width that keeps the copy below a fraction of R_sharp
q_max, eps = 7.0, 1e-6
w_rule = 2 * np.pi / (q_max + np.sqrt(np.log(1 / eps)) / sigma)
q_scan = np.linspace(3.0, q_max, 801)
worst_rule = np.max(recursion_R(q_scan, *stairs(w_rule)) / R_sharp(q_scan))
worst_w = np.max(recursion_R(q_scan, b1, d1) / R_sharp(q_scan))
assert 0.5 * eps < worst_rule <= eps
assert worst_w > 0.9

# ---- sizes of neglected effects at the spurious peak
beta = attenuation * 1e-7 * wavelength / (4 * np.pi)
R_abs = float(recursion_R(Q, b1, d1, contrast=qc2 / 4 - 2j * beta * k0**2))
R_p = float(recursion_R(Q, b1, d1, p_pol=True))
R_disp = float(recursion_R(
    Q, b1, d1, contrast=qc2 / 4 * (1 + dispersion / electrons)))
theta_peak = np.arcsin(q_peak * wavelength / (4 * np.pi))
dq_beam = 2 * k0 * np.cos(theta_peak) * np.radians(divergence_deg)
assert abs(R_abs / R_Q - 1) < 0.1 and abs(R_p / R_Q - 1) < 0.1
assert abs(R_disp / R_Q - 1) < 0.1 and dq_beam < 0.1 * fwhm


def two_theta(q):
    return 2 * np.degrees(np.arcsin(q * wavelength / (4 * np.pi)))


def show(value):
    return f"{value:.3e}" if value > 1e-16 else "<1e-16"


print(f"SiO2 density (rough input): {mass_density} g/cm3")
print(f"wavelength: {wavelength} nm; sigma: {sigma} nm; w: {w} nm")
print(f"electron density: {n_e:.1f} 1/nm3")
print(f"critical qc: {qc:.4f} 1/nm")
print(f"Q = 2 pi/w: {Q:.4f} 1/nm")
print(f"peak position, recursion: {q_peak:.4f} 1/nm")
print(f"peak position, formula: {q_formula:.4f} 1/nm")
print(f"formula without refraction: {q_no_refraction:.4f} 1/nm")
print(f"refraction shift: {qc2 / (4 * Q):.4f} 1/nm")
print(f"peak angle 2theta: {two_theta(q_peak):.2f} deg")
print(f"R at peak maximum: {R_peak:.3e}")
print(f"R at Q, staircase: {R_Q:.3e}")
print(f"R at Q, sharp surface: {float(R_sharp(Q)):.3e}")
print(f"R at Q, (qc w/4 pi)^4: {(qc * w / (4 * np.pi))**4:.3e}")
print(f"R at Q, smooth profile: {show(R_true_Q)}")
print(f"ratio staircase/sharp at Q: {ratio_Q:.5f}")
print(f"same, slices shifted 0.37 nm: {ratio_shift:.5f}")
print(f"same, slice-averaged density: {ratio_mean:.5f}")
print(f"same, logistic profile: {ratio_logistic:.5f}")
print(f"same, second order at 2Q: {ratio_second:.5f}")
print(f"width of R/R_sharp, recursion: {fwhm:.4f} 1/nm")
print(f"width of R/R_sharp, formula: {fwhm_formula:.4f} 1/nm")
print(f"w = 0.5 nm: R at {2 * Q:.3f} 1/nm: {R_half:.3e}")
print(f"w = 0.5 nm: 2theta there: {two_theta(2 * Q):.2f} deg")
print(f"height ratio w = 1 to 0.5 nm: {R_Q / R_half:.3f}")
print("q (1/nm) | R w=1 nm | R w=0.5 nm | R smooth")
for q in (0.5, 1.0, 1.5, 2.0, 5.0, Q, 7.0):
    print(f"{q:.3f} | {show(float(recursion_R(q, b1, d1)))} | "
          f"{show(float(recursion_R(q, b2, d2)))} | {show(smooth_R(q))}")
print(f"R(w=1 nm)/R(smooth) at q=1/nm: {damping:.4f}")
print(f"sinc^2(qw/2) at q=1/nm: {damping_formula:.4f}")
print(f"relative error w=0.1 nm, q=1/nm: {fine_error:.2e}")
print(f"alternating widths: {a:.1f} and {2 * w - a:.1f} nm")
print(f"alternating, R/R_sharp at Q/2: {alt[Q / 2]:.4f}")
print(f"alternating, cos^2 at Q/2: {np.cos(Q * a / 4)**2:.4f}")
print(f"alternating, R/R_sharp at Q: {alt[Q]:.4f}")
print(f"alternating, cos^2 at Q: {np.cos(Q * a / 2)**2:.4f}")
print(f"uniform, R/R_sharp at Q/2: {uniform_half:.1e}")
print(f"rule: q_max {q_max} 1/nm, fraction {eps:.0e}")
print(f"rule: largest slice width: {w_rule:.3f} nm")
print(f"rule: worst R/R_sharp, 3 to 7 1/nm: {worst_rule:.2e}")
print(f"w = 1 nm: worst R/R_sharp there: {worst_w:.3f}")
print(f"absorption (rough {attenuation:.0f} 1/cm): "
      f"{100 * (R_abs / R_Q - 1):+.4f} % of R")
print(f"p instead of s polarization: {100 * (R_p / R_Q - 1):+.2f} % of R")
print(f"dispersion (rough {dispersion} electron): "
      f"{100 * (R_disp / R_Q - 1):+.2f} % of R")
print(f"beam divergence {divergence_deg} deg: {dq_beam:.4f} 1/nm")
print(f"peak R / rough floor {floor_R:.0e}: {R_peak / floor_R:.1f}")
print("every check passed")
```

It prints:

```
SiO2 density (rough input): 2.2 g/cm3
wavelength: 0.154 nm; sigma: 2.0 nm; w: 1.0 nm
electron density: 661.6 1/nm3
critical qc: 0.3061 1/nm
Q = 2 pi/w: 6.2832 1/nm
peak position, recursion: 6.2080 1/nm
peak position, formula: 6.2080 1/nm
formula without refraction: 6.2042 1/nm
refraction shift: 0.0037 1/nm
peak angle 2theta: 8.73 deg
R at peak maximum: 3.611e-07
R at Q, staircase: 3.529e-07
R at Q, sharp surface: 3.530e-07
R at Q, (qc w/4 pi)^4: 3.521e-07
R at Q, smooth profile: <1e-16
ratio staircase/sharp at Q: 0.99993
same, slices shifted 0.37 nm: 0.99993
same, slice-averaged density: 0.99993
same, logistic profile: 0.99994
same, second order at 2Q: 0.99998
width of R/R_sharp, recursion: 0.8235 1/nm
width of R/R_sharp, formula: 0.8240 1/nm
w = 0.5 nm: R at 12.566 1/nm: 2.202e-08
w = 0.5 nm: 2theta there: 17.72 deg
height ratio w = 1 to 0.5 nm: 16.028
q (1/nm) | R w=1 nm | R w=0.5 nm | R smooth
0.500 | 6.106e-03 | 6.182e-03 | 6.207e-03
1.000 | 1.249e-05 | 1.326e-05 | 1.352e-05
1.500 | 1.442e-08 | 1.656e-08 | 1.733e-08
2.000 | 4.210e-12 | 5.331e-12 | 5.755e-12
5.000 | 1.007e-09 | <1e-16 | <1e-16
6.283 | 3.529e-07 | <1e-16 | <1e-16
7.000 | 2.865e-08 | <1e-16 | <1e-16
R(w=1 nm)/R(smooth) at q=1/nm: 0.9236
sinc^2(qw/2) at q=1/nm: 0.9194
relative error w=0.1 nm, q=1/nm: -7.88e-04
alternating widths: 0.7 and 1.3 nm
alternating, R/R_sharp at Q/2: 0.2051
alternating, cos^2 at Q/2: 0.2061
alternating, R/R_sharp at Q: 0.3460
alternating, cos^2 at Q: 0.3455
uniform, R/R_sharp at Q/2: 1.1e-14
rule: q_max 7.0 1/nm, fraction 1e-06
rule: largest slice width: 0.709 nm
rule: worst R/R_sharp, 3 to 7 1/nm: 8.23e-07
w = 1 nm: worst R/R_sharp there: 1.000
absorption (rough 75 1/cm): -0.0050 % of R
p instead of s polarization: -2.35 % of R
dispersion (rough 0.4 electron): +2.69 % of R
beam divergence 0.02 deg: 0.0284 1/nm
peak R / rough floor 1e-08: 36.1
every check passed
```
